Dear colleague,

Three capacitance readings on a gated GaAs high-electron-mobility transistor can give you the electron mass, the equivalent barrier thickness, and the offset $\Delta d$ that the electron layer adds to that thickness. The readings below are made up for this exercise and rounded as data are. $C$ is the differential gate capacitance per area and $n$ the sheet density.

| Reading | $n$ (cm$^{-2}$) | $C$ (mF m$^{-2}$) |
|---|---|---|
| 1 | 10¹¹ | 2.559 |
| 2 | 2.5 × 10¹¹ | 2.720 |
| 0 | 5 × 10¹¹ | 2.822 |

Each capacitance carries an independent relative standard uncertainty $\sigma=$ 0.1%, also set for the exercise. The densities are taken as free of independent errors. Readings 1 and 0 will fix the parameters, and reading 2 will test them.

**What the capacitance measures**

Let $z=0$ be the interface, with GaAs at $z>0$, and measure energies from the GaAs conduction-band edge at $z=0^+$. The Fermi level is $\mu(n)$. With fixed charge in the barrier and an ideal metal gate, the gate voltage obeys

$$eV_g=\text{const}+\frac{e^2n}{C_b}+\mu(n),\qquad e>0,$$

where $C_b$ is the barrier capacitance per area. Since $C=e\,dn/dV_g$, multiplying $1/C$ by the GaAs permittivity $\epsilon$ gives

$$y\equiv\frac{\epsilon}{C}=t+\Delta d,\qquad t=\frac{\epsilon}{C_b},\qquad \Delta d=\frac{\epsilon}{e^2}\frac{d\mu}{dn}.$$

Thus $t$ is the barrier thickness expressed as an equivalent thickness of GaAs.

**The offset in the Fang–Howard model**

I assume zero temperature, one occupied subband, an impenetrable barrier, a Hartree potential without image terms, and a depletion density small enough to be set to zero. The trial function is

$$\psi(z)=\sqrt{b^3/2}\;z\,e^{-bz/2},\qquad \langle z\rangle=\frac{3}{b}.$$

The fraction of electrons beyond $z$ is $Q(z)=e^{-bz}(1+bz+b^2z^2/2)$. By Gauss's law the potential energy has slope $V'(z)=(e^2n/\epsilon)Q(z)$, with $V(0)=0$. Integration by parts then gives

$$\langle V\rangle=\frac{e^2n}{\epsilon}\int_0^\infty Q^2\,dz=\frac{33}{16}\frac{e^2n}{\epsilon b}.$$

The kinetic energy of motion along $z$ is $\hbar^2b^2/(8m_z)$. To find $b$, minimise the energy per electron, in which the mutual repulsion is counted once:

$$\frac{\hbar^2b^2}{8m_z}+\frac12\langle V\rangle\ \to\ \min,\qquad b^3=\frac{33}{8}\frac{m_ze^2n}{\epsilon\hbar^2}.$$

The in-plane kinetic energy does not depend on $b$, so it leaves this minimum unchanged. The subband level, by contrast, contains the full $\langle V\rangle$:

$$E_0=\frac{\hbar^2b^2}{8m_z}+\langle V\rangle=\frac{165}{64}\frac{e^2n}{\epsilon b}.$$

Because $b\propto n^{1/3}$, the level varies as $n^{2/3}$, and

$$\frac{\epsilon}{e^2}\frac{dE_0}{dn}=\frac{55}{32\,b}=\frac{55}{96}\langle z\rangle.$$

Holding $b$ fixed would have given $\tfrac{11}{16}\langle z\rangle$. The contraction of the layer as electrons are added lowers the factor to $\tfrac{55}{96}$.

Filling the subband, with two spins and $g_v$ valleys of density-of-states mass $m_d$, gives $\mu-E_0=\pi\hbar^2n/(g_vm_d)$. Hence

$$\Delta d=\frac{55}{96}\langle z\rangle+\frac{\pi\epsilon\hbar^2}{g_vm_de^2}\equiv w+\ell .$$

The finite-thickness term $w$ is smaller than the centroid and scales as $n^{-1/3}$. The filling term $\ell$ does not depend on density, so the whole offset does not follow that power law. The offset is below the centroid if $\ell<\tfrac{41}{96}\langle z\rangle$.

**Inverting the readings**

For the GaAs electrons I take one valley and an isotropic, density-independent mass, so $g_v=1$ and $m_z=m_d=m$. Let $w_0$ be the finite-thickness term at $n_0$, and let $r=(n_0/n_1)^{1/3}$. Then $w(n_1)=rw_0$. Both $t$ and $\ell$ cancel from the difference of two readings:

$$w_0=\frac{y_1-y_0}{r-1}.$$

Now $w_0=55/(32b_0)$, and the equation for $b$ reads $b_0^3=33\pi n_0/(8\ell)$. Therefore

$$\ell=\frac{33\pi}{8}\,n_0\left(\frac{32w_0}{55}\right)^3,\qquad m=\frac{\pi\epsilon\hbar^2}{e^2\ell},\qquad t=y_0-w_0-\ell .$$

For the relative permittivity I use the compiled 300 K value 12.87 (Rakita 2019), treated in the model as independent of temperature. The readings become $y_1=$ 44.53 nm and $y_0=$ 40.38 nm. They give $w_0=$ 5.85 nm and $\ell=$ 2.55 nm.

**How the errors carry through**

Since $\ell\propto w_0^3$, a small error in $w_0$ changes the offset at $n_0$ by $(1+3\ell/w_0)\,\delta w_0$. Define

$$K=\frac{w_0+3\ell}{w_0(r-1)}.$$

To first order,

$$\delta(\Delta d_0)=K(\delta y_1-\delta y_0),\qquad \delta t=(1+K)\,\delta y_0-K\,\delta y_1,\qquad \frac{\delta m}{m}=-3\,\frac{\delta w_0}{w_0}.$$

A relative capacitance error produces the opposite relative error in $y$. With independent errors the standard uncertainties are therefore

$$\sigma_{\Delta d}=K\sigma\sqrt{y_1^2+y_0^2},\qquad \sigma_t=\sigma\sqrt{K^2y_1^2+(1+K)^2y_0^2},$$

$$\frac{\sigma_m}{m}=\frac{3\sigma\sqrt{y_1^2+y_0^2}}{w_0(r-1)}.$$

Here $K=$ 3.25, and the relative uncertainty of the mass is 4.3%. The cause is the small difference $y_1-y_0$, whose relative error is then tripled by the cube.

Common calibration errors act differently. If every capacitance reads too high by a small fraction $s$, then $w_0$ comes out low by $s$ and $m$ high by $3s$. If every density reads too high by a small fraction $q$, then $r$ and $w_0$ stay unchanged, $\ell$ comes out high by $q$, and $m$ low by $q$. These shifts are not included in the uncertainties below.

**What your readings say**

| Inferred quantity | Value | Standard uncertainty |
|---|---|---|
| $m/m_e$ | 0.0668 | 0.0029 |
| $t$ (nm) | 31.99 | 0.22 |
| $\Delta d$ at $n_0$ (nm) | 8.39 | 0.20 |

Here $m_e$ is the free-electron mass. The centroid at $n_0$ is $\langle z\rangle=96w_0/55=$ 10.20 nm, so the inferred offset lies below it.

The errors in $t$ and $\Delta d$ are linked, because their sum must equal $y_0$. That sum has a standard uncertainty of 0.04 nm, smaller than that of either part. If you can determine the barrier capacitance independently, subtracting its $t$ from $y_0$ gives the offset without using the cubic relation.

Reading 2 has not yet been used. The inferred parameters predict

$$C(n_2)=\frac{\epsilon}{t+\ell+w_0(n_0/n_2)^{1/3}},$$

which is 2.720 mF m$^{-2}$. The reading differs from this by less than its own standard uncertainty, so at that level the three readings are consistent with one mass and one barrier thickness.